# Foldy-Wouthuysen Hamiltonian and Zeeman Energies of an Electron in Static Fields, part 2

We seek the Hamiltonian, through order $c^{-2}$, of a single Dirac electron in static fields. Hartree atomic units are used: $\hbar=m=e=1$, electron charge $-1$, $c=1/\alpha$ with $\alpha$ the fine-structure constant, $\mu_B=1/2$. The potentials are $\phi$ and $\mathbf A$, with $V=-\phi$, $\mathbf F=\nabla V$, $\mathbf B=\nabla\times\mathbf A$, $\mathbf p=-i\nabla$ and $\boldsymbol\pi=\mathbf p+\mathbf A$. Derivatives of $V$ act on $V$ alone, and $\{X,Y\}=XY+YX$. In the standard representation, $H=\beta c^2+c\,\mathcal O+\mathcal E$ with $\mathcal O=\boldsymbol\alpha\cdot\boldsymbol\pi$, $\mathcal E=V$ and $\Sigma_i=\mathrm{diag}(\sigma_i,\sigma_i)$. Even operators commute with $\beta$; odd ones anticommute.

(A1) The fields are static and smooth, with $\nabla\times\mathbf F=0$. (A2) There is no anomalous moment, nuclear motion or nuclear spin. (A3) Kinetic, potential and magnetic energies are small compared with $c^2$; the $c^{-2}$ terms are used in first order.

**Theorem.** A unitary $U=e^{S_2}e^{S_1}$ makes $UHU^\dagger$ block diagonal up to odd terms $O(c^{-3})$, with upper block $c^2+H_{FW}+O(c^{-4})$ and

$$H_{FW} = \frac{\pi^2}{2} + V + \frac12\boldsymbol\sigma\cdot\mathbf B + \frac{1}{c^2}\left[-\frac{\pi^4}{8} - \frac{\{\pi^2,\boldsymbol\sigma\cdot\mathbf B\}}{8} - \frac{B^2}{8} + \frac{\nabla^2V}{8} + \frac{\boldsymbol\sigma\cdot(\nabla V\times\boldsymbol\pi)}{4}\right]. \tag{3}$$

Electron energies agree up to $O(c^{-4})$; each term is Hermitian and gauge covariant.

Already proved:

Lemma 2: $S_1=\beta\mathcal O/2c$ gives $\beta c^2+\mathcal E_1+\mathcal O_1$, where

$$\mathcal E_1 = \frac{\beta\mathcal O^2}{2} + \mathcal E - \frac{\beta\mathcal O^4 + [\mathcal O,[\mathcal O,\mathcal E]]}{8c^2} + O(c^{-4}),\qquad \mathcal O_1 = \mathcal O' + O(c^{-3}), \tag{5}$$

and $\mathcal O'=\beta[\mathcal O,\mathcal E]/2c-\mathcal O^3/3c$.

Lemma 3: $S_2=\beta\mathcal O'/2c^2$ leaves even part $\beta c^2+\mathcal E_1+O(c^{-4})$ and odd part $O(c^{-3})$, which does not affect energies through $c^{-4}$.

Lemma 4: $\mathcal O^2 = \pi^2 + \boldsymbol\Sigma\cdot\mathbf B$ and $\mathcal O^4 = \pi^4 + \{\pi^2,\boldsymbol\Sigma\cdot\mathbf B\} + B^2$, using

$$[\pi_i,\pi_j] = [p_i,A_j] + [A_i,p_j] = -i\,\partial_iA_j + i\,\partial_jA_i = -i\epsilon_{ijl}B_l. \tag{6}$$

Lemma 5: $[\mathcal O,[\mathcal O,V]] = -\nabla^2V - 2\,\boldsymbol\Sigma\cdot(\nabla V\times\boldsymbol\pi)$. Its proof reorders $\partial_jV$ and $\pi_i$ under $\epsilon_{ijk}$, using (A1).

**Lemma 6 (gauge covariance).** Let $\chi(\mathbf r)$ be smooth and real, $\mathbf A' = \mathbf A + \nabla\chi$ and $\boldsymbol\pi' = \mathbf p + \mathbf A'$. Then $\boldsymbol\pi' = e^{-i\chi}\boldsymbol\pi e^{i\chi}$, and every term $X$ of (3), as well as $H$, $S_1$ and $S_2$, obeys $X' = e^{-i\chi}Xe^{i\chi}$. The operator $\boldsymbol\sigma\cdot(\nabla V\times\mathbf p)$ does not.

*Proof.* $\mathbf p\,(e^{i\chi}\psi) = e^{i\chi}(\mathbf p + \nabla\chi)\psi$, so $e^{-i\chi}(\mathbf p+\mathbf A)e^{i\chi} = \mathbf p + \nabla\chi + \mathbf A = \boldsymbol\pi'$. The functions $V$, $\nabla V$, $\nabla^2V$ and $\mathbf B$ are unchanged ($\nabla\times\nabla\chi = 0$) and commute with $e^{\pm i\chi}$, as do the constant matrices. Inserting $e^{i\chi}e^{-i\chi} = 1$ between the factors of any product of such objects and components of $\boldsymbol\pi$ proves the first claim. The operator $Y = \boldsymbol\sigma\cdot(\nabla V\times\mathbf p)$ does not contain $\mathbf A$, so $Y' = Y$, whereas $e^{-i\chi}Ye^{i\chi} = Y + \boldsymbol\sigma\cdot(\nabla V\times\nabla\chi)$. The two differ unless $\nabla\chi$ is everywhere parallel to $\nabla V$. $\blacksquare$

Covariance means that if $\psi$ is an eigenfunction in the old gauge, $e^{-i\chi}\psi$ is an eigenfunction in the new gauge with the same energy.

**Proof of the theorem.** By Lemmas 2 and 3 the even part of $UHU^\dagger$ is $\beta c^2 + \mathcal E_1 + O(c^{-4})$ and the odd part is $O(c^{-3})$. In the upper block $\beta\to1$ and $\boldsymbol\Sigma\to\boldsymbol\sigma$. Lemma 4 turns $\mathcal O^2/2$ into $\pi^2/2 + \frac12\boldsymbol\sigma\cdot\mathbf B$ and $-\mathcal O^4/8c^2$ into the first three terms of the bracket in (3). Lemma 5 turns $-[\mathcal O,[\mathcal O,V]]/8c^2$ into $+\nabla^2V/8c^2 + 2\boldsymbol\sigma\cdot(\nabla V\times\boldsymbol\pi)/8c^2$, the last two terms. The statement on energies is part of Lemma 3 and covariance is Lemma 6. Hermiticity is evident for all terms but the last, whose adjoint reverses the order of $\partial_jV$ and $\pi_i$; the proof of Lemma 5 showed that the order is immaterial under $\epsilon_{ijk}$. $\blacksquare$

## Remarks on the theorem

*SI form.* Repeating the proof with $H = \beta mc^2 + c\,\boldsymbol\alpha\cdot\boldsymbol\pi + V$, $\boldsymbol\pi = \mathbf p + e\mathbf A$ and $V = -e\phi$ amounts to the replacements $c^2\to mc^2$ in the gap, $\mathbf B\to e\hbar\mathbf B$ in (6) and $\nabla V\to\hbar\nabla V$ in each commutator with $V$. The result is

$$H_{FW} = \frac{\pi^2}{2m} + V + \frac{e\hbar}{2m}\boldsymbol\sigma\cdot\mathbf B - \frac{\pi^4 + e\hbar\{\pi^2,\boldsymbol\sigma\cdot\mathbf B\} + e^2\hbar^2B^2}{8m^3c^2} + \frac{\hbar^2\nabla^2V}{8m^2c^2} + \frac{\hbar\,\boldsymbol\sigma\cdot(\nabla V\times\boldsymbol\pi)}{4m^2c^2}.$$

*The spin-orbit term.* An electron moving with velocity $\mathbf v$ through the electric field $\mathbf F = \nabla V$ sees in its rest frame the magnetic field $-\mathbf v\times\mathbf F/c^2$. The spin energy $\frac12\boldsymbol\sigma\cdot\mathbf B$ in that field is $\boldsymbol\sigma\cdot(\nabla V\times\mathbf v)/2c^2$, and the Thomas precession halves it, in agreement with the factor $\frac14$ in (3). The velocity at leading order is $i[\pi^2/2,\mathbf r] = \boldsymbol\pi$, so this picture also requires the kinetic momentum. The term splits as

$$\frac{\boldsymbol\sigma\cdot(\nabla V\times\boldsymbol\pi)}{4c^2} = \frac{\boldsymbol\sigma\cdot(\nabla V\times\mathbf p)}{4c^2} + \frac{\boldsymbol\sigma\cdot(\nabla V\times\mathbf A)}{4c^2}. \tag{7}$$

For a central potential, $\nabla V = V'\mathbf r/r$ makes the first piece $V'\boldsymbol\sigma\cdot\mathbf L/4c^2r$, the familiar field-free coupling. The second piece is linear in the magnetic field and in the spin, and so acts as a position-dependent correction to the spin Zeeman term. It does not vanish for s states. If the field-free spin-orbit operator is added to a Pauli Hamiltonian with a magnetic field and this piece is omitted, then by Lemma 6 the Hamiltonian so obtained is not gauge covariant, and it differs from (3) at order $c^{-2}$.

*The purely magnetic limit.* For $V = 0$ the cross terms in $H^2$ cancel because $\beta\mathcal O + \mathcal O\beta = 0$, so $H^2 = c^4 + c^2\mathcal O^2$ exactly, for any static $\mathbf B$. The electron energies are $c^2\sqrt{1 + o/c^2} = c^2 + o/2 - o^2/8c^2 + \dots$, with $o$ an eigenvalue of $\pi^2 + \boldsymbol\sigma\cdot\mathbf B$. The three terms $\pi^4$, $\{\pi^2,\boldsymbol\sigma\cdot\mathbf B\}$ and $B^2$ are the pieces of this one square. For uniform $\mathbf B$ the anticommutator is $2\pi^2\boldsymbol\sigma\cdot\mathbf B$, and with $T = \pi^2/2$,

$$\frac12\boldsymbol\sigma\cdot\mathbf B - \frac{\{\pi^2,\boldsymbol\sigma\cdot\mathbf B\}}{8c^2} = \mu_B\,\boldsymbol\sigma\cdot\mathbf B\left(1 - \frac{T}{c^2}\right). \tag{8}$$

The magneton $1/2m$ is evaluated with the mass $m(1 + T/mc^2)$ of the moving electron. For $\mathbf B = B\hat{\mathbf z}$ with $B>0$, (6) reads $[\pi_x,\pi_y] = -iB$. The operator $b = (\pi_x - i\pi_y)/\sqrt{2B}$ then has $[b,b^\dagger] = 2i[\pi_x,\pi_y]/2B = 1$ and $2B\,b^\dagger b = \pi_x^2+\pi_y^2 - i[\pi_x,\pi_y] = \pi_x^2+\pi_y^2 - B$, so $o = p_z^2 + B(2n+1+s)$ with $n = 0,1,\dots$ and $s = \pm1$. The Landau levels $(n,+1)$ and $(n+1,-1)$ are exactly degenerate. Keeping $-\pi^4/8c^2$ but dropping the correction (8) would split them, because $\pi^2$ differs by $2B$ between the two.

*The Darwin term.* For $V = -Z/r$, which violates (A1) at the origin, $\nabla^2V = 4\pi Z\,\delta^3(\mathbf r)$ in the sense of distributions, and the term is $\pi Z\delta^3(\mathbf r)/2c^2$. It is independent of $\mathbf B$.

*Where the result fails.* The symbol $p^2/2 - p^4/8c^2$ becomes negative without bound for $p > 2c$, so (3) has no ground state and must not be minimized in a flexible basis. Near a point nucleus $|V|$ exceeds $c^2$ for $r < Z/c^2$, where the expansion parameter is not small; the $c^{-2}$ terms still have finite expectation values, but the operators at higher order grow more singular. Fields with $B$ comparable to $c^2$ lie outside (A3). For time-dependent fields the generator of the evolution acquires the extra term $i(\partial_tU)U^\dagger$. At order $c^{-2}$ this term replaces $\nabla V$ in the double commutator of Lemma 5 by the full electric field $\mathbf F = \nabla V - \partial_t\mathbf A$. Where $\nabla\times\mathbf F\ne0$, the reordering step of that lemma then leaves an additional term proportional to $\boldsymbol\Sigma\cdot(\nabla\times\mathbf F)$.

*Change of picture.* $H_{FW}$ acts on $U\psi$, not on the upper component of $\psi$. An observable $X$ must be replaced by $UXU^\dagger = X + [S_1,X] + \frac12[S_1,[S_1,X]] + \dots$. For an even $X$ of order $c^0$ the term $[S_1,X]$ is odd and of order $c^{-1}$ (for the position, $[S_1,\mathbf r] = -i\beta\boldsymbol\alpha/2c$), so the upper block, which fixes expectation values in electron states, differs from that of $X$ at order $c^{-2}$. For an odd operator such as the velocity $c\,\boldsymbol\alpha$, whose upper block is zero, the transformed upper block is $\boldsymbol\pi$ at order $c^0$. Energies and their derivatives with respect to the fields are free of this complication, since the fields are already inside $U$. The magnetic moments below are obtained as such derivatives.

## Uniform magnetic field and central potential

**Corollary 1.** Let $V = V(r)$, $\mathbf B = B\hat{\mathbf z}$, $\mathbf A = \frac12\mathbf B\times\mathbf r$, $\mathbf n = \mathbf r/r$ with polar angle $\theta$, and $T_0 = p^2/2$. The part of (3) linear in $B$ is $\mu_BB\,(Z_0 + c^{-2}W_1)$ with

$$Z_0 = L_z + \sigma_z,\qquad W_1 = -T_0\sigma_z - T_0L_z + \tfrac14\,rV'\left(\sigma_z - \boldsymbol\sigma\cdot\mathbf n\cos\theta\right). \tag{9}$$

Let $\psi_0 = u(\mathbf r)\,|s\rangle$ be a normalized bound eigenstate of $H_0 = T_0 + V$ with $L_zu = m_lu$, $\sigma_z|s\rangle = s|s\rangle$, and let it be the only state of its $H_0$ level with its value of $J_z = L_z + \sigma_z/2$. Then the energy linear in $B$ is

$$\frac{\Delta\varepsilon}{\mu_BB} = m_l + s - \frac{(m_l+s)\langle T_0\rangle}{c^2} + \frac{s\,\langle rV'\sin^2\theta\rangle}{4c^2} + O(c^{-4}). \tag{10}$$

*Proof.* Here $\mathbf A = \frac B2(-y,x,0)$ and $\nabla\cdot\mathbf A = 0$, so $\mathbf p\cdot\mathbf A = \mathbf A\cdot\mathbf p$ and $\pi^2 = p^2 + 2\mathbf A\cdot\mathbf p + A^2 = p^2 + BL_z + O(B^2)$, because $2\mathbf A\cdot\mathbf p = B(xp_y - yp_x)$. The $c^0$ terms give $\frac B2(L_z+\sigma_z)$. The linear part of $\pi^4$ is $B\{p^2,L_z\} = 2Bp^2L_z$, since $L_z$ commutes with $p^2$, and $-2Bp^2L_z/8c^2 = -\frac B2T_0L_z/c^2$. Equation (8) with $T\to T_0$ gives $-\frac B2T_0\sigma_z/c^2$. For the second piece of (7), the triple-product rule gives

$$\nabla V\times\mathbf A = \frac{V'}{2r}\,\mathbf r\times(\mathbf B\times\mathbf r) = \frac{rV'}{2}\left[\mathbf B - \mathbf n\,(\mathbf n\cdot\mathbf B)\right],$$

and contraction with $\boldsymbol\sigma/4c^2$ gives $\frac B2\cdot\frac{rV'}{4c^2}(\sigma_z - \boldsymbol\sigma\cdot\mathbf n\cos\theta)$. This proves (9).

The full Hamiltonian is invariant under rotations about $z$, so $J_z$ is conserved and the problem can be solved in one $J_z$ sector, where $\psi_0$ is non-degenerate. Let $\psi = \psi_0 + c^{-2}\psi_1 + \dots$ be the normalized eigenstate at $B = 0$, corrected by the field-free mass-velocity, Darwin and spin-orbit terms. Normalization requires $\mathrm{Re}\langle\psi_1|\psi_0\rangle = 0$. First-order perturbation theory in $B$ gives

$$\frac{\Delta\varepsilon}{\mu_BB} = \langle\psi_0|Z_0|\psi_0\rangle + c^{-2}\left[2\,\mathrm{Re}\langle\psi_1|Z_0|\psi_0\rangle + \langle\psi_0|W_1|\psi_0\rangle\right].$$

Since $Z_0\psi_0 = (m_l+s)\psi_0$, the cross term is $2(m_l+s)\,\mathrm{Re}\langle\psi_1|\psi_0\rangle = 0$. In $\langle W_1\rangle$ the matrices $\sigma_x,\sigma_y$ have zero expectation value in $|s\rangle$, so $\boldsymbol\sigma\cdot\mathbf n\cos\theta\to s\cos^2\theta$ and the last bracket of (9) becomes $s\sin^2\theta$. $\blacksquare$

For an s level that is degenerate only in the spin, $m_l = 0$ and the angular average of $\sin^2\theta$ is $\frac23$. The spin-flip energy is $\Delta\varepsilon(s=1) - \Delta\varepsilon(s=-1) = g\mu_BB$ with

$$g = 2\left[1 - \frac{\langle T_0\rangle}{c^2} + \frac{\langle rV'\rangle}{6c^2}\right]. \tag{11}$$

In a bound eigenstate $\langle[H_0,\mathbf r\cdot\mathbf p]\rangle = 0$, and $[T_0,\mathbf r\cdot\mathbf p] = -ip^2$, $[V,\mathbf r\cdot\mathbf p] = irV'$, so $\langle rV'\rangle = 2\langle T_0\rangle$ (the virial theorem). Equation (11) becomes $g = 2[1 - 2\langle T_0\rangle/3c^2]$: the gauge part of the spin-orbit term cancels one third of the kinetic correction. For states that are not pure in spin, such as p$_{1/2}$, the $\sigma_x,\sigma_y$ part of (9) contributes as well, and the shift is linear in $B$ only while $\mu_BB$ is small compared with the fine-structure splitting.

## Comparison with the exact Coulomb solution

Let $V = -Z/r$ (point nucleus of infinite mass), $\xi = (Z\alpha)^2$, $k = 1,2,\dots$ and $\lambda = Z/k$. The states considered are the nodeless states of highest $J_z$: $n = k$, $l = m_l = k-1$, $s = +1$, $j = m_j = k-\frac12$, that is 1s$_{1/2}$ for $k=1$ and 2p$_{3/2}$ with $m_j = \frac32$ for $k = 2$.

**Corollary 2.** For these states (10) gives

$$\frac{\Delta\varepsilon_{FW}}{\mu_BB} = k - \frac{\xi}{2k^2} - \frac{(k-1)\,\xi}{2k^2} + \frac{\xi}{2k(2k+1)} = k - \frac{\xi}{2k+1}, \tag{12}$$

where the three corrections are the spin kinetic, orbital kinetic and spin-orbit gauge terms.

*Proof.* Take $u = (x+iy)^{k-1}e^{-\lambda r}$. The polynomial $(x+iy)^{k-1} = r^{k-1}\sin^{k-1}\theta\,e^{i(k-1)\varphi}$ is harmonic, because $(\partial_x^2+\partial_y^2)$ annihilates any function of $x+iy$, so $l = m_l = k-1$. The reduced radial function $P = r^ke^{-\lambda r}$ has $P'' = [k(k-1)/r^2 - 2k\lambda/r + \lambda^2]P$, and therefore $-\frac12P'' + \frac{k(k-1)}{2r^2}P - \frac ZrP = [(k\lambda - Z)/r - \lambda^2/2]P = -\frac{Z^2}{2k^2}P$. The level $n = k$ contains $l\le k-1$ only, so no other state in it has $m_j = k - \frac12$, and Corollary 1 applies. From $\int_0^\infty r^ae^{-2\lambda r}dr = \Gamma(a+1)/(2\lambda)^{a+1}$, the ratio of the cases $a = 2k-1$ and $a = 2k$ is $\langle1/r\rangle = 2\lambda/2k = Z/k^2$. Hence $\langle rV'\rangle = Z\langle1/r\rangle = Z^2/k^2$ and $\langle T_0\rangle = -Z^2/2k^2 + Z^2/k^2 = Z^2/2k^2$. For the angle let $I_m = \int_{-1}^1(1-t^2)^mdt$. Integration by parts gives $I_m = 2m\int t^2(1-t^2)^{m-1}dt = 2m(I_{m-1} - I_m)$, so

$$\langle\sin^2\theta\rangle = \frac{I_k}{I_{k-1}} = \frac{2k}{2k+1}. \tag{13}$$

The density factorizes into radial and angular parts, so the last term of (10) is $\frac1{4c^2}\frac{Z^2}{k^2}\frac{2k}{2k+1} = \frac{\xi}{2k(2k+1)}$. The kinetic terms add to $-k\,\xi/2k^2 = -\xi/2k$, and $-\frac\xi{2k}\left(1 - \frac1{2k+1}\right) = -\frac{\xi}{2k+1}$. $\blacksquare$

The Hamiltonian (3) has been proved, and it gives the linear Zeeman energy (12) for the nodeless Coulomb states of highest $J_z$. It remains to derive the exact Dirac energy for the same states, compare the two, and give the numerical examples and checks.
